Appendix: Periodic revivals under intensity-dependent coupling

1. Premises and conventions

A two-level emitter with upper state |e⟩ and lower state |g⟩ interacts with one mode of the electromagnetic field. The mode has angular frequency ω, annihilation operator a and number operator n̂ = a†a, with [a, a†] = 1. Its number states obey

a|n⟩ = √n |n−1⟩,  a†|n⟩ = √(n+1) |n+1⟩,  √n̂ |n⟩ = √n |n⟩.

The emitter operators are σ₊ = |e⟩⟨g|, σ₋ = |g⟩⟨e| and σ_z = |e⟩⟨e| − |g⟩⟨g|. Four premises define the problem.

(i) The emitter is resonant with the mode, so its level separation is ħω.

(ii) The system is closed: its evolution is unitary and there is no damping.

(iii) The Hamiltonian is H = H₀ + H_int, with

H₀ = ħω (n̂ + σ₊σ₋),
H_int = ħg (σ₊ a√n̂ + √n̂ a† σ₋),  (1)

where g > 0 is a coupling constant with the dimension of an angular frequency.

(iv) At t = 0 the emitter is in |e⟩ and is uncorrelated with the field, whose density operator is ρ_F. The joint initial state is ρ(0) = |e⟩⟨e| ⊗ ρ_F.

The quantity sought is the inversion W(t) = ⟨σ_z⟩, the probability of finding the emitter in |e⟩ minus that of finding it in |g⟩.

2. Removal of the free evolution

Let N̂ = n̂ + σ₊σ₋ be the excitation number, so that H₀ = ħωN̂. The first term of H_int removes one photon and raises the emitter; the second adds one photon and lowers the emitter. Both leave N̂ unchanged, hence [N̂, H_int] = 0 and [H₀, H_int] = 0. The evolution operator therefore factorises:

exp(−iHt/ħ) = exp(−iωN̂t) U(t),  U(t) = exp(−iH_int t/ħ).

Because σ_z is diagonal in the states |e,n⟩ and |g,n⟩, it commutes with N̂. The factor exp(−iωN̂t) then cancels from the expectation value of σ_z, and

W(t) = Tr[ρ(0) U†(t) σ_z U(t)].  (2)

3. Two-dimensional blocks and the Rabi frequency

The field operators in H_int act as

a√n̂ |n+1⟩ = √(n+1) a|n+1⟩ = (n+1) |n⟩,
√n̂ a† |n⟩ = √(n+1) √n̂ |n+1⟩ = (n+1) |n+1⟩.

Each line contains two factors √(n+1), one from the ladder operator and one from √n̂. Their product is an integer. With σ₊|e⟩ = 0 and σ₋|g⟩ = 0 it follows that

H_int |e,n⟩ = ħg(n+1) |g,n+1⟩,
H_int |g,n+1⟩ = ħg(n+1) |e,n⟩,
H_int |g,0⟩ = 0.  (3)

The Hilbert space thus splits into the one-dimensional space spanned by |g,0⟩ and, for each n = 0, 1, 2, …, a two-dimensional space spanned by |e,n⟩ and |g,n+1⟩. In the latter, with the basis in this order, H_int is the matrix

ħg(n+1) X,  X = [[0, 1], [1, 0]].

The eigenvalues of X are +1 and −1, so the block has the energies ±ħg(n+1). Their separation divided by ħ is the Rabi frequency

Ω_n = 2g(n+1).  (4)

Since X² = 1, the even powers in the exponential series sum to a cosine and the odd powers to a sine multiplied by X:

exp(−iφX) = cos φ − i X sin φ.

With φ = g(n+1)t this gives

U(t)|e,n⟩ = cos[g(n+1)t] |e,n⟩ − i sin[g(n+1)t] |g,n+1⟩.  (5)

4. Inversion for an arbitrary initial field

The operator U†(t) σ_z U(t) maps each block into itself, because both U(t) and σ_z do. Its matrix elements between |e,m⟩ and |e,n⟩ with m ≠ n therefore vanish. For m = n, equation (5) gives

⟨e,n| U†σ_zU |e,n⟩ = cos²[g(n+1)t] − sin²[g(n+1)t] = cos[2g(n+1)t].

Inserting this into (2) leaves the diagonal elements of the field state, p_n = ⟨n|ρ_F|n⟩:

W(t) = Σ_{n≥0} p_n cos[2g(n+1)t].  (6)

Coherences between number states do not enter W under premise (iv). The series converges absolutely and uniformly in t, since each term is bounded in magnitude by p_n and Σ p_n = 1.

5. Periodicity

Define τ = π/g. Increasing t by τ increases the argument of the nth cosine in (6) by 2π(n+1), an integer multiple of 2π. Every term returns to its value, and therefore

W(t+τ) = W(t),  τ = π/g,  (7)

for every photon distribution p_n.

If p₀ > 0, no shorter positive period exists. To see this, note that W(0) = 1. Since the weights p_n sum to one and no cosine exceeds one, W(t) = 1 requires cos[2g(n+1)t] = 1 for each n with p_n > 0. The term n = 0 then requires 2gt to be an integer multiple of 2π, and the smallest positive solution is t = τ.

The evolution operator shows what happens to the state itself. At t = τ the sine in the block propagator vanishes and the cosine equals (−1)^(n+1), which is (−1)^N̂ for both states of the block. The state |g,0⟩ has N̂ = 0 and is unchanged. Hence

U(τ) = (−1)^N̂.  (8)

Two consequences follow. First, a field state diagonal in n makes ρ(0) diagonal in the states |e,n⟩. Such a ρ(0) commutes with (−1)^N̂ and with exp(−iωN̂τ), so the complete density operator returns at t = τ. Second, a coherent field state |α⟩ gives U(τ)|e,α⟩ = −|e,−α⟩, because N̂ = n̂ + 1 when the emitter is in |e⟩ and (−1)^n̂|α⟩ = |−α⟩. For α ≠ 0 the inversion has then returned, while the field amplitude in the interaction picture has changed sign. A second interval τ restores that amplitude, since U(2τ) = 1.

6. Coherent field

Let n̄ denote the mean photon number. A coherent state has the Poisson distribution p_n = exp(−n̄) n̄ⁿ/n!. Write the cosine in (6) as a real part and set θ = 2gt:

W = Re { e^{iθ} exp(−n̄) Σ_{n≥0} (n̄e^{iθ})ⁿ/n! }
  = Re { e^{iθ} exp[n̄(e^{iθ} − 1)] }.

The exponent n̄(e^{iθ} − 1) has real part n̄(cos θ − 1) = −2n̄ sin²(θ/2) and imaginary part n̄ sin θ. Therefore

W_coh(t) = exp[−2n̄ sin²(gt)] cos[2gt + n̄ sin(2gt)].  (9)

Both factors have period τ in t up to a shift of 2π in the phase of the cosine, in agreement with (7).

7. Thermal field

Let the mode start in thermal equilibrium at temperature T > 0. Its density operator is proportional to exp(−ħωn̂/k_BT). With

q = exp(−ħω/k_BT),  0 < q < 1,

normalisation by Σ qⁿ = 1/(1−q) gives p_n = (1−q)qⁿ. Differentiating the geometric series with respect to q and multiplying by q gives Σ n qⁿ = q/(1−q)². The mean photon number is thus

n̄ = (1−q) q/(1−q)² = q/(1−q),  (10)

which inverts to q = n̄/(1+n̄) and 1−q = 1/(1+n̄).

Inserting p_n into (6), again with θ = 2gt, produces a geometric series with ratio qe^{iθ}. Its modulus is q < 1, so the series converges for every t:

W = (1−q) Re { e^{iθ} Σ_{n≥0} (qe^{iθ})ⁿ }
  = (1−q) Re { e^{iθ}/(1 − qe^{iθ}) }.

Multiply numerator and denominator by 1 − qe^{−iθ}. The numerator becomes e^{iθ} − q, with real part cos θ − q. The denominator becomes 1 − 2q cos θ + q². Hence

W_th(t) = (1−q)[cos(2gt) − q] / [1 − 2q cos(2gt) + q²].  (11)

To express this through n̄, multiply numerator and denominator by (1+n̄)² and put S = sin²(gt), so that cos(2gt) = 1 − 2S. The numerator becomes

(1+n̄)(1−2S) − n̄ = 1 − 2(1+n̄)S.

For the denominator, use 1 − 2q cos θ + q² = (1−q)² + 4qS. After multiplication it equals 1 + 4n̄(1+n̄)S. The closed form is

W_th(t) = [1 − 2(1+n̄) sin²(gt)] / [1 + 4n̄(1+n̄) sin²(gt)].  (12)

For n̄ → 0 this reduces to 1 − 2 sin²(gt) = cos(2gt), the n = 0 term of (6).

8. Shape of the thermal revivals

The quotient rule applied to (12) gives

dW_th/dS = −2(1+n̄)(1+2n̄) / [1 + 4n̄(1+n̄)S]² < 0.  (13)

As t runs from 0 to τ/2, S rises from 0 to 1, so W_th falls monotonically. Since sin²[g(τ−t)] = sin²(gt), it then retraces the same values in reverse order and reaches 1 at t = τ. Four features follow.

Minimum. At t = τ/2, S = 1. The numerator of (12) is −(1+2n̄) and the denominator is (1+2n̄)², which gives

W_min = −1/(1+2n̄).  (14)

For comparison, (9) gives W_coh(τ/2) = −exp(−2n̄). Since exp(2n̄) > 1+2n̄ for n̄ > 0, the coherent inversion at this instant is smaller in magnitude than the thermal one at equal n̄.

First zero. The numerator of (12) vanishes at S = 1/[2(1+n̄)], hence at

t₀ = (1/g) arcsin{1/√[2(1+n̄)]}.  (15)

Width. Setting W_th = 1/2 in (12) gives 1 − 2(1+n̄)S = 1/2 + 2n̄(1+n̄)S. Collecting the terms in S yields 2(1+n̄)²S = 1/2, or sin(gt) = 1/[2(1+n̄)] on the first half-period. The peak centred on each multiple of τ is symmetric, so its full width at the level W = 1/2 is

Δt = (2/g) arcsin{1/[2(1+n̄)]}.  (16)

A larger n̄ makes the peak narrower, while its height W = 1 and the period τ remain the same.

Time average. Uniform convergence permits term-by-term integration of (6) over one period. Each cosine completes n+1 full cycles and integrates to zero, so the average of W_th over τ is zero.

9. Numerical illustration

Consider a model two-level defect in a gate oxide, coupled by (1) to one microwave resonator mode. The mode has an assumed frequency ω/2π = 5 GHz, and the coupling has an assumed value g/2π = 1 MHz. The field starts in thermal equilibrium at T = 1 K and the defect starts in |e⟩. All results below are those of this model under premises (i) to (iv).

The ratio of photon energy to thermal energy is ħω/k_BT = 0.2400. This gives q = 0.7867 and, by (10), n̄ = 3.687. The revival period is τ = π/g = 500 ns.

Equation (12) gives the inversion within the first half-period:

t = 0: W = 1
t = τ/16: W = 0.1771
t = τ/8: W = -0.0335
t = τ/4: W = -0.1037
t = τ/2: W = -0.1194

The last value is the minimum (14). The first zero (15) lies at t₀ = 53.0 ns, and the full width (16) of each revival peak is Δt = 34.0 ns.

The series (6) provides a direct check of the closed form. If it is cut off after its first M terms, the omitted part is bounded in magnitude by Σ_{n≥M} p_n = q^M. For M = 100 this bound is 3.8 × 10⁻¹¹. At t = τ/16 the truncated series gives W = 0.177129, and the closed form (12) gives W = 0.177129. At t = τ = 500 ns the inversion is again W = 1, and by (8) the joint density operator of defect and mode has returned to its initial form.